**Numerical tests of irreversible m-atom dopant clustering**

For $dC/dt=-KC^m$ with $m>1$, the active concentration is $C=C_0(1+t/\tau)^{-1/(m-1)}$, where $C_0$ is its initial value, $K$ the rate constant and $\tau=1/[(m-1)KC_0^{m-1}]$. The program integrates the rate equation numerically for $m=1.5$, 2, 3 and 4 and asserts agreement with this formula, its half-time, its local exponents and its first long-time correction. It also asserts the loss of memory of $C_0$, the exponential limit at $m=1$, and the factor $m$ in $K$ through a sum of mean waiting times over single cluster events. A stepwise model with a fast dimer equilibrium is required to approach the $m=3$ law, and its late exponent is $-0.5002$. In the worked case, $C$ falls from $2\times10^{21}$ to $2.22\times10^{20}$ cm$^{-3}$ in 1000 s. With cluster dissolution included, the pure power law stays within 10 % of the numerical solution from about 59 s to 3600 s. The output also sizes an electron in the rate law, a Gaussian depth profile, a temperature error and diffusion; the first two have the largest effects at 1000 s.

## Numerical verification

```python
# Result under test: irreversible clustering of m dopant atoms,
#     dC/dt = -K C^m,  m > 1,  C(0) = C0,
# gives C = C0 (1 + t/tau)^(-1/(m-1)), tau = 1/((m-1) K C0^(m-1)),
# and hence C -> ((m-1) K t)^(-1/(m-1)) at long times.
# C: active concentration; K = m k, with k C^m cluster events per
# volume and time; t: time. Tests use scaled units, the example cm and s.
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.special import erfc
from scipy.constants import k as k_boltzmann, e as e_charge


def closed_form(t, c0, K, m):
    return (c0 ** (1 - m) + (m - 1) * K * t) ** (-1 / (m - 1))


def power_law(t, K, m):
    return ((m - 1) * K * t) ** (-1 / (m - 1))


def integrate(loss_rate, c0, times):
    """Integrate dC/dt = -loss_rate(C) numerically, using ln C."""
    def slope(t, y):
        c = np.exp(y)
        return -loss_rate(c) / c
    start = np.log(np.atleast_1d(np.asarray(c0, dtype=float)))
    sol = solve_ivp(slope, (0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-11)
    assert sol.success
    values = np.exp(sol.y)
    return values[0] if np.ndim(c0) == 0 else values


def numeric_exponent(loss_rate, c0, t, h=0.02):
    pair = integrate(loss_rate, c0, np.array([t * np.exp(-h), t * np.exp(h)]))
    return np.log(pair[1] / pair[0]) / (2 * h)


# Direct integration of the rate equation against the derived results
worst = 0.0
for m in (1.5, 2, 3, 4):
    def loss(c, m=m):
        return c ** m
    tau_s = 1 / (m - 1)
    times = tau_s * np.array([0.1, 1, 10, 100, 1000])
    numeric = integrate(loss, 1.0, times)
    error = np.max(np.abs(numeric / closed_form(times, 1.0, 1.0, m) - 1))
    worst = max(worst, error)
    assert error < 1e-6
    late = numeric_exponent(loss, 1.0, 1e4 * tau_s)
    assert abs(late * (m - 1) + 1) < 1e-3
    middle = numeric_exponent(loss, 1.0, tau_s)
    assert abs(middle * (m - 1) + 0.5) < 1e-3
    shortfall = 1 - numeric[3] / power_law(times[3], 1.0, m)
    assert abs(shortfall * (m - 1) * 100 - 1) < 0.02
    half_time = tau_s * (2 ** (m - 1) - 1)
    assert abs(integrate(loss, 1.0, np.array([half_time]))[0] - 0.5) < 1e-6

# Different starting values are forgotten at long times
late_time = np.array([1e5])
high = integrate(lambda c: c ** 3, 1.0, late_time)[0]
low = integrate(lambda c: c ** 3, 0.1, late_time)[0]
assert abs(low / high - 1) < 1e-3

# First-order limit: exponential decay, with no fixed power
first_order = integrate(lambda c: c, 1.0, np.array([5.0]))[0]
assert abs(closed_form(5.0, 1.0, 1.0, 1 + 1e-6) / first_order - 1) < 1e-4
for t in (5.0, 20.0):
    assert abs(numeric_exponent(lambda c: c, 1.0, t) / t + 1) < 1e-3

# Single cluster events: the sum of mean waiting times checks K = m k
event_error = 0.0
for m in (2, 3, 4):
    atoms = 3_000_000
    counts = np.arange(atoms, 30_000, -m, dtype=float)
    event_rate = np.full_like(counts, float(atoms))
    for i in range(m):
        event_rate *= (counts - i) / atoms
    mean_time = np.sum(1 / event_rate)
    c_end = (counts[-1] - m) / atoms
    formula_time = (c_end ** (1 - m) - 1) / ((m - 1) * m)
    event_error = max(event_error, abs(mean_time / formula_time - 1))
assert event_error < 1e-3

# Stepwise trimer formation through a fast dimer equilibrium
dimer_constant = 0.01
capture = 1 / (3 * dimer_constant)      # makes the effective K equal to 1
breakup = 100 * capture
pairing = dimer_constant * breakup


def stepwise(t, y):
    a, d = y
    return [-2 * pairing * a * a + 2 * breakup * d - capture * a * d,
            pairing * a * a - breakup * d - capture * a * d]


chain = solve_ivp(stepwise, (0, 5000), [1.0, 0.0], method="LSODA",
                  t_eval=[50, 4500, 5000], rtol=1e-9, atol=1e-13)
assert chain.success
chain_error = chain.y[0] / closed_form(chain.t, 1.0, 1.0, 3) - 1
assert abs(chain_error[2]) < 1e-3
assert abs(chain_error[2]) < abs(chain_error[0])
chain_exponent = (np.log(chain.y[0, 2] / chain.y[0, 1])
                  / np.log(chain.t[2] / chain.t[1]))
assert abs(chain_exponent + 0.5) < 1e-3

# Worked example: round parameters, rough regime of As-doped silicon
m = 3
C0 = 2e21                # cm^-3
K = 1e-44                # cm^6/s
T = 973.0                # K
C_eq = 1e20              # cm^-3, rough equilibrium active level
t_ref = 1000.0           # s
tau = 1 / ((m - 1) * K * C0 ** (m - 1))
t_half = tau * (2 ** (m - 1) - 1)
C_ref = closed_form(t_ref, C0, K, m)
C_ref_half_start = closed_form(t_ref, C0 / 2, K, m)
table_times = np.array([10.0, 100.0, 300.0, 1000.0])
table = integrate(lambda c: K * c ** m, C0, table_times)
assert np.allclose(table, closed_form(table_times, C0, K, m), rtol=1e-6)


# Dissociation proportional to the number of clustered atoms
release = K * C_eq ** m / (C0 - C_eq)   # 1/s, balances clustering at C_eq


def reversible_loss(c):
    return K * c ** m - release * (C0 - c)


rev_ref = integrate(reversible_loss, C0, np.array([t_ref]))[0]
rev_end = integrate(reversible_loss, C0, np.array([1e6]))[0]
assert abs(rev_end / C_eq - 1) < 1e-3
rev_exponents = [numeric_exponent(reversible_loss, C0, t)
                 for t in (300.0, t_ref)]
scan = np.geomspace(1, 1e5, 4000)
rev_scan = integrate(reversible_loss, C0, scan)
inside = np.abs(power_law(scan, K, m) / rev_scan - 1) < 0.1
window = scan[inside]
assert np.count_nonzero(np.diff(inside.astype(int))) == 2

# One electron in the rate law; with neutral clusters n equals C as long
# as C is far above the density of thermally generated carriers
K_electron = K / C0                      # same initial loss rate


def electron_loss(c):
    electrons = c
    return K_electron * c ** m * electrons


electron_ref = integrate(electron_loss, C0, np.array([t_ref]))[0]
electron_late = numeric_exponent(electron_loss, C0, 1e5 * tau)
assert abs(electron_late + 1 / m) < 1e-3


# Gaussian depth profile, depth in standard deviations from the peak
def active_dose(t):
    return 2 * quad(lambda x: closed_form(t, C0 * np.exp(-x * x / 2), K, m),
                    0, 12, epsabs=0, epsrel=1e-9, limit=200)[0]


def dose_exponent(t, h=0.02):
    return np.log(active_dose(t * np.exp(h))
                  / active_dose(t * np.exp(-h))) / (2 * h)


depth = np.linspace(0, 8, 81)
profile = integrate(lambda c: K * c ** m, C0 * np.exp(-depth ** 2 / 2),
                    np.array([t_ref]))[:, 0]
dose_sum = 2 * (depth[1] - depth[0]) * (profile.sum()
                                      - 0.5 * (profile[0] + profile[-1]))
assert abs(dose_sum / active_dose(t_ref) - 1) < 1e-4
profile_exponent = dose_exponent(t_ref)
flat_exponent = numeric_exponent(lambda c: K * c ** m, C0, t_ref)
assert profile_exponent > flat_exponent
assert abs(dose_exponent(1e12 * tau) + 0.5) < 0.03
dose_share = active_dose(t_ref) / active_dose(0.0)

# Temperature error, with a rough activation energy
E_act = 2.0              # eV
dT = 5.0                 # K
K_hot = K * np.exp(E_act * e_charge / k_boltzmann * (1 / T - 1 / (T + dT)))
hot_ref = closed_form(t_ref, C0, K_hot, m)

# Diffusion past the inner edge of a flat layer, without clustering
D = 1e-17                # cm^2/s, rough
thickness_nm = 100.0
spread = np.sqrt(D * t_ref)              # cm
edge_integral = quad(lambda u: 0.5 * erfc(u / 2), 0, np.inf)[0]
assert abs(edge_integral - 1 / np.sqrt(np.pi)) < 1e-8
escaped = spread / np.sqrt(np.pi) * 1e7 / thickness_nm


def percent(value, base):
    return 100 * (value / base - 1)


print("TESTS")
print(f"largest relative error of closed form: {worst:.1e}")
print(f"largest relative error, event sum: {event_error:.1e}")
print(f"stepwise model, late exponent: {chain_exponent:.4f}")
print(f"stepwise model, late error: {100 * chain_error[2]:.3f} %")
print("EXAMPLE INPUTS")
print(f"cluster size m: {m}")
print(f"initial active concentration C0: {C0:.2e} cm^-3")
print(f"rate constant K: {K:.2e} cm^6/s")
print(f"temperature: {T:.0f} K")
print("EXAMPLE RESULTS, IRREVERSIBLE MODEL")
print(f"tau: {tau:.2f} s")
print(f"half-time: {t_half:.2f} s")
for t, c in zip(table_times, table):
    print(f"t = {t:.0f} s: C = {c:.3e} cm^-3, "
          f"power law {power_law(t, K, m):.3e} cm^-3")
print(f"C at 1000 s, converted: {C_ref * 1e-21:.4f} nm^-3")
print(f"local exponent at 1000 s: {flat_exponent:.4f}")
print(f"C at 1000 s from half the C0: {C_ref_half_start:.3e} cm^-3")
print(f"change from halving C0: {percent(C_ref_half_start, C_ref):.2f} %")
print("NEGLECTED: DISSOCIATION")
print(f"rough equilibrium level: {C_eq:.2e} cm^-3")
print(f"release rate: {release:.3e} 1/s")
print(f"C at 1000 s: {rev_ref:.3e} cm^-3")
print(f"change in C at 1000 s: {percent(rev_ref, C_ref):.1f} %")
print(f"C at 1e6 s: {rev_end:.3e} cm^-3")
print(f"irreversible C at 1e6 s: {closed_form(1e6, C0, K, m):.3e} cm^-3")
print(f"local exponent at 300 s: {rev_exponents[0]:.3f}")
print(f"local exponent at 1000 s: {rev_exponents[1]:.3f}")
print(f"power law within 10 % from: {window[0]:.0f} s")
print(f"power law within 10 % until: {window[-1]:.0f} s")
print("NEGLECTED: ELECTRON IN RATE LAW")
print(f"C at 1000 s: {electron_ref:.3e} cm^-3")
print(f"change in C at 1000 s: {percent(electron_ref, C_ref):.1f} %")
print(f"late exponent while n equals C: {electron_late:.4f}")
print("NEGLECTED: GAUSSIAN PROFILE")
print(f"active share of dose at 1000 s: {100 * dose_share:.1f} %")
print(f"active share, flat layer: {100 * C_ref / C0:.1f} %")
print(f"dose exponent at 1000 s: {profile_exponent:.3f}")
print("NEGLECTED: TEMPERATURE ERROR AND DIFFUSION")
print(f"rough activation energy: {E_act:.1f} eV")
print(f"change in K for +{dT:.0f} K: {percent(K_hot, K):.1f} %")
print(f"change in C at 1000 s: {percent(hot_ref, C_ref):.1f} %")
print(f"rough diffusivity: {D:.1e} cm^2/s")
print(f"layer thickness: {thickness_nm:.0f} nm")
print(f"diffusion length sqrt(Dt) at 1000 s: {spread * 1e7:.2f} nm")
print(f"dose past inner edge, upper estimate: {100 * escaped:.2f} %")
print("checks complete")
```

It prints:

```
TESTS
largest relative error of closed form: 2.0e-09
largest relative error, event sum: 5.0e-05
stepwise model, late exponent: -0.5002
stepwise model, late error: 0.049 %
EXAMPLE INPUTS
cluster size m: 3
initial active concentration C0: 2.00e+21 cm^-3
rate constant K: 1.00e-44 cm^6/s
temperature: 973 K
EXAMPLE RESULTS, IRREVERSIBLE MODEL
tau: 12.50 s
half-time: 37.50 s
t = 10 s: C = 1.491e+21 cm^-3, power law 2.236e+21 cm^-3
t = 100 s: C = 6.667e+20 cm^-3, power law 7.071e+20 cm^-3
t = 300 s: C = 4.000e+20 cm^-3, power law 4.082e+20 cm^-3
t = 1000 s: C = 2.222e+20 cm^-3, power law 2.236e+20 cm^-3
C at 1000 s, converted: 0.2222 nm^-3
local exponent at 1000 s: -0.4938
C at 1000 s from half the C0: 2.182e+20 cm^-3
change from halving C0: -1.80 %
NEGLECTED: DISSOCIATION
rough equilibrium level: 1.00e+20 cm^-3
release rate: 5.263e-06 1/s
C at 1000 s: 2.259e+20 cm^-3
change in C at 1000 s: 1.6 %
C at 1e6 s: 1.000e+20 cm^-3
irreversible C at 1e6 s: 7.071e+18 cm^-3
local exponent at 300 s: -0.476
local exponent at 1000 s: -0.469
power law within 10 % from: 59 s
power law within 10 % until: 3576 s
NEGLECTED: ELECTRON IN RATE LAW
C at 1000 s: 4.044e+20 cm^-3
change in C at 1000 s: 82.0 %
late exponent while n equals C: -0.3333
NEGLECTED: GAUSSIAN PROFILE
active share of dose at 1000 s: 20.9 %
active share, flat layer: 11.1 %
dose exponent at 1000 s: -0.403
NEGLECTED: TEMPERATURE ERROR AND DIFFUSION
rough activation energy: 2.0 eV
change in K for +5 K: 13.0 %
change in C at 1000 s: -5.8 %
rough diffusivity: 1.0e-17 cm^2/s
layer thickness: 100 nm
diffusion length sqrt(Dt) at 1000 s: 1.00 nm
dose past inner edge, upper estimate: 0.56 %
checks complete
```
